# End resistance and the sheet under the contact: limits and scaling

**Student:** A transfer-length plot already gives me the contact resistance $R_c$. Why measure a second resistance at the far edge?

**Lecturer:** Count the unknowns. Let the contact have length $L$ along the current and width $W$. Under the metal the sheet resistance is $R_{sk}$; between contacts it is $R_{sh}$. The specific contact resistivity is $\rho_c$. The plot gives $R_{sh}$ and $R_c$, but $R_c$ depends on both $R_{sk}$ and $\rho_c$.

Take an equipotential metal, a uniform ohmic interface, current uniform across $W$, and no extra resistance at the contact edge. Current $I_0$ enters the sheet at $x=0$, and none passes $x=L$. With $V$ the sheet potential relative to the metal and $I$ the current still in the sheet,

$$\frac{dV}{dx}=-\frac{R_{sk}}{W}I,\qquad \frac{dI}{dx}=-\frac{W}{\rho_c}V .$$

Hence $V''=V/L_T^2$ with $L_T=\sqrt{\rho_c/R_{sk}}$. The two end conditions give

$$V(x)=I_0Z\,\frac{\cosh[(L-x)/L_T]}{\sinh(L/L_T)},\qquad Z=\frac{\sqrt{R_{sk}\rho_c}}{W}.$$

Define $R_c=V(0)/I_0$, the end resistance $R_e=V(L)/I_0$, and $u=L/L_T$:

$$R_c=Z\coth u,\qquad R_e=\frac{Z}{\sinh u},\qquad \frac{R_c}{R_e}=\cosh u .$$

**Student:** So the ratio gives $L_T$ if I know $L$. And $R_{sk}$?

**Lecturer:** Since $R_c^2-R_e^2=Z^2$,

$$L_T=\frac{L}{\operatorname{arcosh}(R_c/R_e)},\qquad R_{sk}=\frac{W}{L_T}\sqrt{R_c^2-R_e^2},\qquad \rho_c=R_{sk}L_T^2 .$$

## Dimensions and exponents

**Student:** Could I have guessed the form from units?

**Lecturer:** Partly. Uniformity across the width makes $R_eW$ independent of $W$. The four quantities $R_eW$, $R_{sk}$, $\rho_c$ and $L$ are built from the ohm and the metre, so two groups remain: $R_eW/\sqrt{R_{sk}\rho_c}$ is a function of $u$. The differential equations supply that function, $1/\sinh u$.

Logarithmic derivatives then give the local exponents of $R_e$. With $g=u\coth u$:

| Parameter varied | Exponent | $u\to0$ | $u\gg1$ |
|---|---|---|---|
| $L$ | $-g$ | $-1$ | $-u$ |
| $R_{sk}$ | $(1-g)/2$ | $0$ | $(1-u)/2$ |
| $\rho_c$ | $(1+g)/2$ | $1$ | $(1+u)/2$ |
| $W$ | $-1$ | $-1$ | $-1$ |

**Student:** The second row has a negative exponent. How can a more resistive sheet lower a resistance?

**Lecturer:** $R_e$ measures the voltage left at the far edge. A larger $R_{sk}$ shortens $L_T$, so more of the current enters the metal near the front and less voltage remains at the back.

## Short and long contacts

**Student:** What survives when the contact is short?

**Lecturer:** Expand for $u\ll1$, using $Z/u=\rho_c/(WL)$ and $Zu=R_{sk}L/W$:

$$R_e\simeq\frac{\rho_c}{WL}\left(1-\frac{u^2}{6}\right),\qquad R_c\simeq\frac{\rho_c}{WL}\left(1+\frac{u^2}{3}\right).$$

Large $\rho_c$, small $R_{sk}$ and small $L$ all lead here.

**Student:** Then both resistances tend to the same thing, and $R_{sk}$ is lost.

**Lecturer:** It is lost from the leading terms, but it survives in the difference:

$$R_c-R_e=Z\tanh\frac u2\simeq\frac{R_{sk}L}{2W}\left(1-\frac{u^2}{12}\right).$$

For $u\gg1$, reached by small $\rho_c$, large $R_{sk}$ or large $L$,

$$R_e\simeq2Ze^{-u}\left(1+e^{-2u}\right),\qquad R_c\simeq Z\left(1+2e^{-2u}\right).$$

**Student:** So the crossover is where the leading forms meet?

**Lecturer:** For $R_c$, yes: $\rho_c/(WL)=Z$ at $L=L_T$. For $R_e$ they never meet. The ratio of the long form to the short form is $2ue^{-u}$, whose maximum, at $u=1$, is $2/e<1$. Use the exponent instead. It is $-1$ for short contacts, and it has doubled to $-2$ where $u\coth u=2$, at $u=$ 1.92.

## Numbers for graphene under nickel

**Student:** Put in graphene doped by a nickel contact.

**Lecturer:** As a model system. Assume carrier densities of 10¹³ cm⁻² under the metal and 2 × 10¹² cm⁻² between contacts, of the same carrier type, and an assumed mobility $\mu$ of 2000 cm²/(V s) in both regions. With $R=1/(qn\mu)$, where $q$ is the elementary charge and $n$ the carrier density, $R_{sk}=$ 312 Ω and $R_{sh}=$ 1560 Ω per square. Assume also $\rho_c=$ 500 Ω µm² and $W=$ 10 µm. Then $L_T=$ 1.27 µm and $Z=$ 39.5 Ω.

For three assumed lengths, the last column uses the short form in the first row and the long form in the others, each with its first correction:

| $L$ (µm) | $u$ | $R_c$ (Ω) | $R_e$ (Ω) | Limiting form of $R_e$ (Ω) |
|---|---|---|---|---|
| 0.4 | 0.316 | 129 | 123 | 123 |
| 2 | 1.58 | 43.0 | 17.0 | 17.0 |
| 8 | 6.32 | 39.5 | 0.142 | 0.142 |

The exponent of $L$ reaches $-2$ at $L=$ 2.42 µm.

**Student:** What does stronger doping under the metal do?

**Lecturer:** At fixed $\mu$ and $\rho_c$, $L_T=\sqrt{qn_k\mu\rho_c}$ grows as the square root of the density $n_k$ under the metal. Both resistances then approach $\rho_c/(WL)$, $R_c$ from above and $R_e$ from below. For the middle length, $L_T=L$ at $n_k=L^2/(q\mu\rho_c)=$ 2.50 × 10¹³ cm⁻².

## The length intercept

**Student:** Can't I skip $R_e$ and read $L_T$ from the intercept of the plot?

**Lecturer:** For identical contacts a distance $d$ apart, $R(d)=R_{sh}d/W+2R_c$. The line reaches zero at $d=-L_x$, with

$$L_x=2\,\frac{R_{sk}}{R_{sh}}\,L_T\coth u .$$

Its limits are

$$L_x\simeq\frac{2\rho_c}{R_{sh}L}\left(1+\frac{u^2}{3}\right)\ (u\ll1),\qquad L_x\simeq\frac{2\sqrt{R_{sk}\rho_c}}{R_{sh}}\left(1+2e^{-2u}\right)\ (u\gg1).$$

It scales as $1/R_{sh}$ in both. Half of it tends to $L_T$ for a long contact if $R_{sk}=R_{sh}$. In the model's middle row $L_x/2=$ 0.276 µm, against $L_T=$ 1.27 µm.

## Three pads and the best length

**Student:** How do I get $R_e$ without a probe on the far edge?

**Lecturer:** Put three pads in a row and let the unused pad float. Let $A$ be the resistance of pad 1 plus the first gap, and $B$ that of the second gap plus pad 3. Then $R_{12}=A+R_c$ and $R_{23}=R_c+B$, with $R_c$ belonging to pad 2.

For $R_{13}$, current $I_0$ enters the sheet under pad 2 at one edge and leaves at the other. Superposition puts these edges at $\pm(R_c-R_e)I_0$ relative to the floating metal. So $R_{13}=A+2(R_c-R_e)+B$, and

$$R_e=\tfrac12\left(R_{12}+R_{23}-R_{13}\right).$$

**Student:** Then I'll make pad 2 very long, so that $R_c$ is simple.

**Lecturer:** That makes $R_e$ exponentially small. Suppose $R_e$ alone carries an error $\delta R$, small compared with $R_e$. Differentiating $\cosh u=R_c/R_e$ at fixed $R_c$ and $L$ gives

$$\frac{\delta L_T}{L_T}=\frac{\cosh u}{u}\,\frac{\delta R}{Z}.$$

The factor grows as $1/u$ for short contacts and as $e^u/(2u)$ for long ones. At fixed $Z$ and $\delta R$ it is smallest where $u\tanh u=1$, at $u=$ 1.20. In the model that is $L=$ 1.52 µm.

With an assumed $\delta R$ of 0.5 Ω, the middle length gives an error in $L_T$ of 2.0 percent. At the longest length $\delta R$ exceeds $R_e$ itself, so the small-error formula no longer applies. Choose the length near the minimum, and the two resistances determine both $R_{sk}$ and $\rho_c$.